# Choosing a Stable Kane-Band Energy Conversion in Single Precision: test program

```python
"""Single-precision evaluation of the nonparabolic (Kane) conduction band.

Result under test: the conduction root of E*(1 + alpha*E) = g, g = C*k^2, is
    E = 2*g / (1 + sqrt(1 + 4*alpha*g)),
valid at alpha = 0, with relative rounding error below 5u, and round-trip
errors below 8u (k -> E -> k) and at most 9.75u (E -> k -> E), to first order.

Symbols: k wavevector (1/nm), E energy above the band edge (eV),
C = hbar^2/(2 m*) (eV nm^2), alpha nonparabolicity (1/eV),
u = 2^-24 unit roundoff of single precision, r = sqrt(1 + 4*alpha*g).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

F32 = np.float32
U = 2.0**-24


def kane_energy(k, c, alpha):
    """Rationalised root, in the precision of k."""
    k = np.asarray(k)
    one, two, four = (k.dtype.type(n) for n in (1, 2, 4))
    g = c * (k * k)
    return (two * g) / (one + np.sqrt(one + four * alpha * g))


def textbook_energy(k, c, alpha):
    """Usual quadratic formula, which subtracts nearly equal numbers."""
    k = np.asarray(k)
    one, two, four = (k.dtype.type(n) for n in (1, 2, 4))
    g = c * (k * k)
    return (np.sqrt(one + four * alpha * g) - one) / (two * alpha)


def kane_wavevector(energy, c, alpha):
    energy = np.asarray(energy)
    one = energy.dtype.type(1)
    return np.sqrt(energy * (one + alpha * energy) / c)


def root_by_bisection(g, alpha):
    """Solve E*(1+alpha*E) = g in double precision from the definition."""
    g, alpha = np.broadcast_arrays(np.asarray(g, float),
                                   np.asarray(alpha, float))
    low, high = g / (1 + alpha * g), g.copy()
    for _ in range(62):
        middle = np.sqrt(low * high)
        too_small = middle * (1 + alpha * middle) < g
        low = np.where(too_small, middle, low)
        high = np.where(too_small, high, middle)
    return np.sqrt(low * high)


def reference_energy(k, c, alpha):
    """Reference for the stored inputs, taken as exact numbers."""
    k64 = np.asarray(k, dtype=float)
    return root_by_bisection(float(c) * k64**2, np.asarray(alpha, float))


def relative_error(value, reference):
    return np.abs(np.asarray(value, float) / np.asarray(reference, float) - 1)


# First-order rounding bounds in units of u, as functions of r
def bound_inverse(r):
    return (3 * r + 2) / (r + 1)


def bound_forward(r):
    return 3 + 1 / r + (2 * r - 1 / (2 * r)) / (1 + r)


def bound_k_trip(r):
    own = 2 + (2 * r - 1 / (2 * r)) / (1 + r)
    return r / (r + 1) * own + 1 + bound_inverse(r)


def bound_e_trip(r):
    return (r + 1) / r * bound_inverse(r) + bound_forward(r)


# ---------------------------------------------------------------- inputs
C_FREE = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
mass = 0.04            # m*/m0, rough typical value
alpha = 1.2            # 1/eV, rough typical value
gap = 0.75             # eV, rough typical value
k_example = 0.5        # 1/nm
C = C_FREE / mass
C32, alpha32 = F32(C), F32(alpha)

# ------------------------------------------- band model and exact algebra
for k in (0.05, 0.5, 1.0):
    coupling = np.sqrt(C / alpha) * k
    levels = np.linalg.eigvalsh([[0.0, coupling], [coupling, -1 / alpha]])
    upper = float(kane_energy(k, C, alpha))
    assert abs(levels[1] - upper) < 1e-13
    assert abs(levels[0] - (-1 / alpha - upper)) < 1e-13

x = 1e-3               # alpha*g for the small-alpha expansion, with g = 1
remainder = float(root_by_bisection(1.0, x)) - (1 - x + 2 * x**2)
assert abs(remainder / (-5 * x**3) - 1) < 0.01

for g in (1e-3, 0.2, 5.0, 500.0):
    h = 1e-4
    slope = np.log(root_by_bisection(g * np.exp(h), alpha)
                   / root_by_bisection(g * np.exp(-h), alpha)) / (2 * h)
    r = 1 + 2 * alpha * root_by_bisection(g, alpha)
    assert abs(slope - (r + 1) / (2 * r)) < 1e-7

# -------------------------------------------------- single-precision sweep
r_grid = 1 + np.logspace(-8, 8, 4001)
assert bound_forward(r_grid).max() < 5
assert bound_k_trip(r_grid).max() < 8
assert bound_e_trip(r_grid).max() <= 9.75

rng = np.random.default_rng(7)
n_samples = 200000
k_sweep = (10 ** rng.uniform(-8, 3, n_samples)).astype(F32)
a_sweep = (10 ** rng.uniform(-6, 2, n_samples)).astype(F32)
a_sweep[:2000] = 0
e_sweep = kane_energy(k_sweep, C32, a_sweep)
assert e_sweep.dtype == F32
e_ref = reference_energy(k_sweep, C32, a_sweep)
r_sweep = 1 + 2 * a_sweep.astype(float) * e_ref
forward_error = relative_error(e_sweep, e_ref) / U
k_back = kane_wavevector(e_sweep, C32, a_sweep)
k_trip_error = relative_error(k_back, k_sweep) / U
second_order = 1e-3    # covers products of roundings and reference error
assert np.all(forward_error <= bound_forward(r_sweep) + second_order)
assert np.all(k_trip_error <= bound_k_trip(r_sweep) + second_order)

e_start = (10 ** rng.uniform(-12, 3, n_samples)).astype(F32)
k_middle = kane_wavevector(e_start, C32, a_sweep)
e_back = kane_energy(k_middle, C32, a_sweep)
assert k_middle.dtype == F32 and e_back.dtype == F32
e_trip_error = relative_error(e_back, e_start) / U
r_start = 1 + 2 * a_sweep.astype(float) * e_start.astype(float)
assert np.all(e_trip_error <= bound_e_trip(r_start) + second_order)

# ---------------------------------------------------------- parabolic limit
parabolic32 = C32 * (k_sweep * k_sweep)
assert np.array_equal(kane_energy(k_sweep, C32, F32(0)), parabolic32)
with np.errstate(all="ignore"):
    textbook_at_zero = textbook_energy(k_sweep, C32, F32(0))
assert np.all(np.isnan(textbook_at_zero))

# ------------------------------------------ cancellation in textbook formula
law_ratios = []
for decade in range(-6, -2):
    t_wanted = 10 ** rng.uniform(decade, decade + 1, 50000)
    k_test = np.sqrt(t_wanted / (4 * alpha * C)).astype(F32)
    t_true = 4 * float(alpha32) * float(C32) * k_test.astype(float)**2
    error = relative_error(textbook_energy(k_test, C32, alpha32),
                           reference_energy(k_test, C32, alpha32))
    law_ratios.append(np.max(error * t_true / (3 * U)))
assert min(law_ratios) > 0.8 and max(law_ratios) < 1.05

k_zero = np.sqrt(3 * U / (4 * float(alpha32) * float(C32)))
assert textbook_energy(F32(0.999 * k_zero), C32, alpha32) == 0
assert textbook_energy(F32(1.001 * k_zero), C32, alpha32) > 0
assert kane_energy(F32(0.999 * k_zero), C32, alpha32) > 0
hbar_squared32 = F32(const.hbar) * F32(const.hbar)
assert hbar_squared32 == 0

# ------------------------------------------------------------ worked example
g_example = C * k_example**2
r_example = np.sqrt(1 + 4 * alpha * g_example)
e_example = float(kane_energy(k_example, C, alpha))
assert abs(e_example / float(root_by_bisection(g_example, alpha)) - 1) < 1e-14
k_table = np.array([0.5, 0.05, 0.005, 0.0005, 0.0001], dtype=F32)
table_ref = reference_energy(k_table, C32, alpha32)
table_good = kane_energy(k_table, C32, alpha32)
table_text = textbook_energy(k_table, C32, alpha32)
trip_good = relative_error(kane_wavevector(table_good, C32, alpha32), k_table)
trip_text = relative_error(kane_wavevector(table_text, C32, alpha32), k_table)

# --------------------------------------- effects outside the one-band formula
split_off = 0.33       # eV, rough spin-orbit splitting
kane_ep = 3 * (1 / mass - 1) / (2 / gap + 1 / (gap + split_off))


def three_band_energy(k):
    """Conduction level with spin-orbit and free-electron terms."""
    pk = np.sqrt(kane_ep * C_FREE) * k
    a, b = np.sqrt(2 / 3) * pk, np.sqrt(1 / 3) * pk
    matrix = np.array([[0, a, b], [a, -gap, 0], [b, 0, -gap - split_off]])
    return np.linalg.eigvalsh(matrix)[-1] + C_FREE * k**2


assert abs(three_band_energy(1e-3) / (C * 1e-6) - 1) < 1e-5
e_three = three_band_energy(k_example)

well_width = 10.0      # nm
k_well = np.pi / well_width
e_sub1 = float(kane_energy(k_well, C, alpha))
e_sub2 = float(kane_energy(2 * k_well, C, alpha))
e_confined = float(kane_energy(np.hypot(k_example, k_well), C, alpha))

gap_drop = 0.03        # eV for a rise of 100 K, rough
scale = (gap - gap_drop) / gap   # m* and 1/alpha follow the gap
e_hot = float(kane_energy(k_example, C / scale, alpha / scale))

sheet_density = 3e12   # 1/cm^2
k_fermi = np.sqrt(2 * np.pi * sheet_density * 1e-14)
e_fermi = float(kane_energy(np.hypot(k_fermi, k_well), C, alpha))
thermal = const.k * 300 / const.e
assert e_sub1 < e_fermi < e_sub2

valley = 0.5           # eV, rough satellite-valley separation
k_valley = float(kane_wavevector(valley, C, alpha))

field = 0.2            # MV/cm
field_nm = 0.1 * field  # V/nm
exponent = np.pi * gap**1.5 / (4 * field_nm * np.sqrt(C))
action = quad(lambda e: 2 * np.sqrt(e * (1 - e / gap) / C) / field_nm,
              0, gap)[0]
assert abs(action / exponent - 1) < 1e-6
path = 20.0            # nm
energy_gain = field_nm * path
assert energy_gain < gap

# -------------------------------------------------------------------- output
print(f"unit roundoff u = {U:.4e}")
print(f"hbar^2/(2 m0) = {C_FREE:.6f} eV nm^2")
print(f"m*/m0 = {mass}, alpha = {alpha} 1/eV, gap = {gap} eV (rough)")
print(f"C = {C:.6f} eV nm^2")
print(f"k = {k_example} 1/nm")
print(f"gamma (parabolic energy) = {g_example:.6f} eV")
print(f"4 alpha gamma = {4 * alpha * g_example:.6f}")
print(f"r = {r_example:.6f}")
print(f"Kane energy = {e_example:.6f} eV = {1e3 * e_example:.3f} meV")
print(f"parabolic excess = {100 * (g_example / e_example - 1):.2f} %")
print("single precision: relative errors against bisection")
for i, k in enumerate(k_table):
    print(f"k = {k:.4f} 1/nm: E = {table_ref[i]:.5e} eV")
    print(f"  energy: rationalised"
          f" {relative_error(table_good[i], table_ref[i]):.1e},"
          f" textbook {relative_error(table_text[i], table_ref[i]):.1e}")
    print(f"  k trip: rationalised {trip_good[i]:.1e},"
          f" textbook {trip_text[i]:.1e}")
print(f"textbook energy is zero below k = {k_zero:.4e} 1/nm")
print(f"textbook error law 3u/t at gamma = 1 meV:"
      f" {3 * U / (4 * alpha * 1e-3):.2e}")
print(f"largest error / (3u/t), by decade of t from 1e-6:"
      f" {', '.join(f'{v:.3f}' for v in law_ratios)}")
print(f"samples in each sweep = {n_samples}")
print(f"largest forward error = {forward_error.max():.2f} u")
print(f"largest k-E-k error = {k_trip_error.max():.2f} u")
print(f"largest E-k-E error = {e_trip_error.max():.2f} u")
print(f"hbar squared in SI, single precision = {hbar_squared32:.1f} J^2 s^2")
print(f"three-band: splitting {split_off} eV, Ep = {kane_ep:.2f} eV")
print(f"three-band energy = {e_three:.5f} eV,"
      f" change {100 * (e_three / e_example - 1):+.2f} %")
print(f"{well_width:.0f} nm well: subband edges"
      f" {e_sub1:.4f}, {e_sub2:.4f} eV")
print(f"energy with in-plane k and confinement = {e_confined:.4f} eV")
print(f"100 K rise, gap drop {gap_drop} eV: E = {e_hot:.5f} eV,"
      f" change {100 * (e_hot / e_example - 1):+.2f} %")
print(f"sheet density = {sheet_density:.0e} 1/cm^2,"
      f" kF = {k_fermi:.4f} 1/nm")
print(f"Fermi level above first subband (T=0) = {e_fermi - e_sub1:.4f} eV")
print(f"kT at 300 K = {thermal:.5f} eV,"
      f" ratio = {(e_fermi - e_sub1) / thermal:.2f}")
print(f"satellite valley at {valley} eV reached at k = {k_valley:.4f} 1/nm")
print(f"tunnelling at {field} MV/cm: exponent {exponent:.2f},"
      f" factor {np.exp(-exponent):.1e}")
print(f"energy gained over {path:.0f} nm = {energy_gain:.2f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
unit roundoff u = 5.9605e-08
hbar^2/(2 m0) = 0.038100 eV nm^2
m*/m0 = 0.04, alpha = 1.2 1/eV, gap = 0.75 eV (rough)
C = 0.952496 eV nm^2
k = 0.5 1/nm
gamma (parabolic energy) = 0.238124 eV
4 alpha gamma = 1.142995
r = 1.463897
Kane energy = 0.193290 eV = 193.290 meV
parabolic excess = 23.19 %
single precision: relative errors against bisection
k = 0.5000 1/nm: E = 1.93290e-01 eV
  energy: rationalised 8.0e-08, textbook 7.4e-08
  k trip: rationalised 6.0e-08, textbook 0.0e+00
k = 0.0500 1/nm: E = 2.37447e-03 eV
  energy: rationalised 6.3e-08, textbook 9.6e-06
  k trip: rationalised 0.0e+00, textbook 4.8e-06
k = 0.0050 1/nm: E = 2.38117e-05 eV
  energy: rationalised 8.0e-08, textbook 8.2e-04
  k trip: rationalised 0.0e+00, textbook 4.1e-04
k = 0.0005 1/nm: E = 2.38124e-07 eV
  energy: rationalised 5.3e-08, textbook 4.3e-02
  k trip: rationalised 0.0e+00, textbook 2.1e-02
k = 0.0001 1/nm: E = 9.52495e-09 eV
  energy: rationalised 4.2e-08, textbook 1.0e+00
  k trip: rationalised 0.0e+00, textbook 1.0e+00
textbook energy is zero below k = 1.9776e-04 1/nm
textbook error law 3u/t at gamma = 1 meV: 3.73e-05
largest error / (3u/t), by decade of t from 1e-6: 1.000, 0.999, 0.998, 1.000
samples in each sweep = 200000
largest forward error = 3.88 u
largest k-E-k error = 3.85 u
largest E-k-E error = 5.88 u
hbar squared in SI, single precision = 0.0 J^2 s^2
three-band: splitting 0.33 eV, Ep = 20.04 eV
three-band energy = 0.19571 eV, change +1.25 %
10 nm well: subband edges 0.0853, 0.2812 eV
energy with in-plane k and confinement = 0.2544 eV
100 K rise, gap drop 0.03 eV: E = 0.19870 eV, change +2.80 %
sheet density = 3e+12 1/cm^2, kF = 0.4342 1/nm
Fermi level above first subband (T=0) = 0.1317 eV
kT at 300 K = 0.02585 eV, ratio = 5.10
satellite valley at 0.5 eV reached at k = 0.9165 1/nm
tunnelling at 0.2 MV/cm: exponent 26.13, factor 4.5e-12
energy gained over 20 nm = 0.40 eV
ALL CHECKS PASSED
```
